# Mismatch error of a Thompson-Lampard calculable capacitor: a program that tests the result

```python
"""
Result under test: for a four-electrode cylindrical capacitor in vacuum with
cross-capacitances C1, C2 per unit length, the mean M = (C1 + C2)/2 obeys
    M/C0 - 1 = (ln 2 / 8) (D/C0)^2 + fourth order,
where D = C1 - C2 and C0 = eps0 ln 2 / pi.
The capacitances are computed from Laplace's equation (Fourier series in a
rectangular box, field quadrature in a half-plane), without the theorem
exp(-pi C1/eps0) + exp(-pi C2/eps0) = 1, which is itself tested.
Lengths are in metres and capacitances in farads unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

eps0 = constants.epsilon_0
LN2 = np.log(2.0)
C0 = eps0 * LN2 / np.pi
K2 = LN2 / 8


def box_per_length(ratio, n_max=59):
    """Opposite walls of an infinite box; ratio = separation / wall width."""
    n = np.arange(1, n_max + 1, 2)
    return eps0 * np.sum(8 / (n * np.pi * np.sinh(n * np.pi * ratio)))


def box_total(width, separation, length, m_max=15, n_max=401):
    """Opposite walls of a box of finite length with grounded end plates."""
    m = np.arange(1, m_max + 1, 2)[:, None]
    n = np.arange(1, n_max + 1, 2)[None, :]
    g = np.pi * np.sqrt((m / width) ** 2 + (n / length) ** 2)
    terms = g / (m**2 * n**2 * np.sinh(g * separation))
    return eps0 * 64 * width * length / np.pi**4 * np.sum(terms)


# --- Half-plane electrodes: charge from the field just above the wall ---
a, b, c, d = 0.0, 1.0, 1.7, 3.2
h = 1e-4


def field_at_wall(x, left, right):
    phi = (np.arctan((x - left) / h) - np.arctan((x - right) / h)) / np.pi
    return phi / h


hp1 = eps0 * quad(field_at_wall, c, d, args=(a, b))[0]
hp2 = eps0 * (quad(field_at_wall, d, np.inf, args=(b, c))[0]
              + quad(field_at_wall, -np.inf, a, args=(b, c))[0])
cross = (c - a) * (d - b)
assert abs(np.exp(-np.pi * hp1 / eps0) - (c - b) * (d - a) / cross) < 1e-6
assert abs(np.exp(-np.pi * hp2 / eps0) - (b - a) * (d - c) / cross) < 1e-6
hp_sum = np.exp(-np.pi * hp1 / eps0) + np.exp(-np.pi * hp2 / eps0)
assert abs(hp_sum - 1) < 1e-6

# --- Rectangular boxes: theorem, sign and upper bound of the shift ---
worst_sum = 0.0
for ratio in np.linspace(0.6, 1.6, 21):
    p, q = box_per_length(ratio), box_per_length(1 / ratio)
    total = np.exp(-np.pi * p / eps0) + np.exp(-np.pi * q / eps0)
    worst_sum = max(worst_sum, abs(total - 1))
    shift = (p + q) / (2 * C0) - 1
    assert -1e-13 <= shift <= K2 * ((p - q) / C0) ** 2 + 1e-13
assert worst_sum < 1e-12
assert abs(box_per_length(1.0) / C0 - 1) < 1e-13

# --- The box whose mismatch is one percent of the mean ---
mismatch = 0.01


def box_mismatch(ratio):
    p, q = box_per_length(ratio), box_per_length(1 / ratio)
    return 2 * (p - q) / (p + q)


ratio1 = brentq(lambda r: box_mismatch(r) - mismatch, 0.98, 1.0, xtol=1e-15)
C1, C2 = box_per_length(ratio1), box_per_length(1 / ratio1)
mean = (C1 + C2) / 2
error_box = mean / C0 - 1
error_formula = K2 * mismatch**2
assert abs(error_box / error_formula - 1) < 1e-4

# --- Exact relation at high precision: fourth-order coefficients ---
mp.mp.dps = 40


def exact_error(delta):
    """Fractional excess of the mean when D/M = delta."""
    delta = mp.mpf(delta)
    f = lambda u: (mp.power(2, -u * (1 + delta / 2))
                   + mp.power(2, -u * (1 - delta / 2)) - 1)
    return mp.findroot(f, mp.mpf(1)) - 1


K4_C0 = -LN2**3 / 192
K4_mean = 2 * K2**2 + K4_C0
small = mp.mpf("0.001")
err_small = exact_error(small)
k2_mp = mp.log(2) / 8
found_mean = (err_small - k2_mp * small**2) / small**4
small_C0 = small * (1 + err_small)
found_C0 = (err_small - k2_mp * small_C0**2) / small_C0**4
assert abs(float(found_mean) / K4_mean - 1) < 1e-4
assert abs(float(found_C0) / K4_C0 - 1) < 1e-4
error_exact = float(exact_error("0.01"))
assert abs(error_exact - error_box) < 1e-12

# --- Three-dimensional measurement with two end-plate positions ---
width, len_a, len_b = 0.020, 0.100, 0.200
sep = ratio1 * width
step = len_b - len_a
T1 = box_total(width, sep, len_b) - box_total(width, sep, len_a)
T2 = box_total(sep, width, len_b) - box_total(sep, width, len_a)
error_3d = (T1 + T2) / (2 * C0 * step) - 1
assert abs(error_3d - error_formula) < 1e-8
end_raw = box_total(width, sep, len_a) / (C1 * len_a) - 1
end_left = T1 / (C1 * step) - 1
assert abs(end_left) < 1e-8 < abs(end_raw)
fine = box_total(width, sep, len_b, 31, 801)
series_shift = abs(fine / box_total(width, sep, len_b) - 1)
assert series_shift < 1e-12

# --- Mismatch running evenly from -1 % to +1 % along the axis ---
rho = -np.log(ratio1)
avg1 = quad(lambda s: box_per_length(np.exp(rho * s)), -1, 1,
            epsabs=0, epsrel=1e-12)[0] / 2
avg2 = quad(lambda s: box_per_length(np.exp(-rho * s)), -1, 1,
            epsabs=0, epsrel=1e-12)[0] / 2
error_taper = (avg1 + avg2) / (2 * C0) - 1
taper_formula = LN2 / 24 * mismatch**2
assert abs(avg1 - avg2) / C0 < 1e-11
assert abs(error_taper / taper_formula - 1) < 1e-3
taper_slope = 2 * rho * width / step

# --- Decay of a potential entering a gap between two grounded faces ---
cells, rows = 40, 199          # grid step = gap width / 40, depth = 5 widths
nx = cells - 1


def second_difference(n):
    return diags([np.ones(n - 1), -2 * np.ones(n), np.ones(n - 1)],
                 [-1, 0, 1])


laplace = (kron(identity(rows), second_difference(nx))
           + kron(second_difference(rows), identity(nx))).tocsc()
source = np.zeros(rows * nx)
source[:nx] = -1.0             # unit potential at the mouth of the gap
phi_gap = spsolve(laplace, source).reshape(rows, nx)[:, nx // 2]
decay_found = phi_gap[3 * cells - 1] / phi_gap[cells - 1]
decay_law = np.exp(-2 * np.pi)
# two percent covers the grid dispersion and the next mode at one width depth
assert abs(decay_found / decay_law - 1) < 0.02
gap_width, gap_depth = 1e-3, 5e-3
gap_scale = np.exp(-np.pi * gap_depth / gap_width)

# --- Residual air ---
chi_air = 5.4e-4               # rough susceptibility at 1 atm, room temperature
atm_torr = constants.atm / constants.torr
pressure_equal = atm_torr * error_exact / chi_air

# --- Output ---
print(f"eps0 = {eps0 * 1e12:.6f} pF/m")
print(f"C0 = eps0 ln2/pi = {C0 * 1e12:.6f} pF/m")
print(f"coefficient ln2/8 = {K2:.6f}")
print(f"4th-order coefficient, D/C0 = {K4_C0:.6f}")
print(f"4th-order coefficient, D/M = {K4_mean:.6f}")
print(f"half-plane edges a,b,c,d = {a}, {b}, {c}, {d}")
print(f"half-plane C1, C2 = {hp1 * 1e12:.4f}, {hp2 * 1e12:.4f} pF/m")
print(f"half-plane sum of exponentials = {hp_sum:.7f}")
print(f"boxes: largest |sum - 1| = {worst_sum:.1e}")
print(f"box width = {width * 1e3:.3f} mm")
print(f"box separation for 1 % mismatch = {sep * 1e3:.4f} mm")
print(f"width minus separation = {(width - sep) * 1e6:.2f} um")
print(f"C1 = {C1 * 1e12:.6f} pF/m")
print(f"C2 = {C2 * 1e12:.6f} pF/m")
print(f"mean M = {mean * 1e12:.6f} pF/m")
print(f"mismatch D/M = {100 * box_mismatch(ratio1):.4f} %")
print(f"error, quadratic formula = {error_formula * 1e6:.5f} ppm")
print(f"error, exact relation = {error_exact * 1e6:.5f} ppm")
print(f"error, box series = {error_box * 1e6:.5f} ppm")
print(f"error, 3D two-length measurement = {error_3d * 1e6:.4f} ppm")
for text in ("0.001", "0.02", "0.05", "0.1"):
    value, quadratic = float(exact_error(text)), K2 * float(text) ** 2
    print(f"D/M = {100 * float(text):.1f} %: exact {value * 1e6:.4f} ppm,"
          f" quadratic {quadratic * 1e6:.4f} ppm")
print(f"end-plate positions = {len_a * 1e3:.0f}, {len_b * 1e3:.0f} mm")
print(f"C0 times length step = {C0 * step * 1e12:.6f} pF")
print(f"D times length step = {(C1 - C2) * step * 1e15:.4f} fF")
print(f"excess of mean times step = {(mean - C0) * step * 1e18:.4f} aF")
print(f"end effect on C1, one length only = {100 * end_raw:.3f} %")
print(f"end effect left after subtraction = {end_left * 1e6:.1e} ppm")
print(f"3D series, shift on doubling terms = {series_shift:.1e}")
print(f"taper -1 % to +1 %: error = {error_taper * 1e6:.4f} ppm")
print(f"taper formula (ln2/24) m^2 = {taper_formula * 1e6:.4f} ppm")
print(f"taper: squared wall slope = {taper_slope**2 * 1e6:.2f} ppm")
print(f"gap decay over 2 widths: grid {decay_found:.6f},"
      f" law {decay_law:.6f}")
print(f"gap width, depth = {gap_width * 1e3:.0f}, {gap_depth * 1e3:.0f} mm")
print(f"gap leakage scale = {gap_scale * 1e6:.3f} ppm")
print(f"air at 1 atm (rough input) = {chi_air * 1e6:.0f} ppm")
print(f"air pressure equal to 1 % error = {pressure_equal:.0f} Torr")
print("no test failed")
```

Printed output:

```
eps0 = 8.854188 pF/m
C0 = eps0 ln2/pi = 1.953549 pF/m
coefficient ln2/8 = 0.086643
4th-order coefficient, D/C0 = -0.001735
4th-order coefficient, D/M = 0.013280
half-plane edges a,b,c,d = 0.0, 1.0, 1.7, 3.2
half-plane C1, C2 = 1.4447, 2.5749 pF/m
half-plane sum of exponentials = 1.0000000
boxes: largest |sum - 1| = 2.2e-16
box width = 20.000 mm
box separation for 1 % mismatch = 19.9684 mm
width minus separation = 31.65 um
C1 = 1.963334 pF/m
C2 = 1.943798 pF/m
mean M = 1.953566 pF/m
mismatch D/M = 1.0000 %
error, quadratic formula = 8.66434 ppm
error, exact relation = 8.66447 ppm
error, box series = 8.66447 ppm
error, 3D two-length measurement = 8.6643 ppm
D/M = 0.1 %: exact 0.0866 ppm, quadratic 0.0866 ppm
D/M = 2.0 %: exact 34.6595 ppm, quadratic 34.6574 ppm
D/M = 5.0 %: exact 216.6915 ppm, quadratic 216.6085 ppm
D/M = 10.0 %: exact 867.7644 ppm, quadratic 866.4340 ppm
end-plate positions = 100, 200 mm
C0 times length step = 0.195355 pF
D times length step = 1.9536 fF
excess of mean times step = 1.6926 aF
end effect on C1, one length only = -14.457 %
end effect left after subtraction = -1.5e-04 ppm
3D series, shift on doubling terms = 0.0e+00
taper -1 % to +1 %: error = 2.8882 ppm
taper formula (ln2/24) m^2 = 2.8881 ppm
taper: squared wall slope = 0.40 ppm
gap decay over 2 widths: grid 0.001875, law 0.001867
gap width, depth = 1, 5 mm
gap leakage scale = 0.151 ppm
air at 1 atm (rough input) = 540 ppm
air pressure equal to 1 % error = 12 Torr
no test failed
```
